# Why K-shell fluorescence yield rises from near zero to near one: test program

```python
"""
K-shell fluorescence yield  w = R / (R + A).
R: rate of photon emission, A: rate of Auger emission, for one 1s hole.
Result under test (hydrogenic orbitals of charge Z, full L shell, atomic units):
    R = (256/2187) alpha^3 Z^4,   A = constant independent of Z,
    w = Z^4 / (Z^4 + Zh^4),       Zh^4 = 2187 A / (256 alpha^3).
alpha: fine-structure constant; Zh: charge at which half the holes give photons.
Real atoms are then treated in a Thomas-Fermi central field to size the corrections.
Radial functions u(r) = r * (radial part); continuum waves are energy-normalized.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln, gamma, gammainc, gammaincc
from sympy.physics.wigner import wigner_3j, gaunt

ALPHA = const.fine_structure
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
AU_TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15


# ---------- central-field potentials ----------
def coulomb(r, Z):
    return -Z / r


def screened(r, Z):
    """Thomas-Fermi field; the constant a makes the electron number equal Z."""
    length = 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)
    a = (np.pi / 8) ** (2 / 3)
    return -np.maximum(Z / (1 + a * r / length) ** 2, 1.0) / r


def screened_with_hole(r, Z):
    """Same field after removal of the repulsion of one 1s electron."""
    return screened(r, Z) - (1 - (1 + Z * r) * np.exp(-2 * Z * r)) / r


# ---------- radial solvers ----------
def bound_states(r, step, V, Z, l, count, nbasis):
    """Lowest states from a Sturmian basis with exponent Z/2."""
    lam = Z / 2
    x = 2 * lam * r
    n = np.arange(nbasis)[:, None]
    norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 2)))
    S = norm * np.exp(-x / 2) * x ** (l + 1) * eval_genlaguerre(n, 2.0 * l + 1, x)
    weight = r * step
    overlap = (S * weight) @ S.T
    H = (S * (weight * (V - lam ** 2 / 2))) @ S.T
    H = H + lam * (n + l + 1) * ((S * step) @ S.T)
    energy, coef = eigh((H + H.T) / 2, overlap, subset_by_index=[0, count - 1])
    return energy, coef.T @ S


def continuum(r, step, V, Z, energy, l):
    """Numerov solution on the logarithmic grid, amplitude fixed far outside."""
    g = (l + 0.5) ** 2 + 2 * r * r * (V - energy)
    m = int(np.searchsorted(r, 150 / Z))
    f = 1 - step ** 2 * g / 12
    c = 2 + step ** 2 * g / f
    start = r[:2] ** (l + 0.5) * (1 - Z * r[:2] / (l + 1)) * f[:2]
    a, b = float(start[0]), float(start[1])
    values = [a, b]
    for ci in c[1:m + 1].tolist():
        a, b = b, ci * b - a
        values.append(b)
    y = np.array(values) / f[:m + 2]
    q2 = -g[m]
    q = np.sqrt(q2)
    dy = (y[m + 1] - y[m - 1]) / (2 * step)
    dy -= step / 12 * (g[m + 1] * y[m + 1] - g[m - 1] * y[m - 1])
    dq2 = -(g[m + 1] - g[m - 1]) / (2 * step)
    amp2 = q * y[m] ** 2 + (dy + dq2 / (4 * q2) * y[m]) ** 2 / q
    u = np.zeros_like(r)
    u[:m + 2] = np.sqrt(r[:m + 2]) * y * np.sqrt(2 / np.pi / amp2)
    return u


def repulsion(r, step, k, core, ua, wave, ub):
    """Radial repulsion integral: pair core*ua with pair wave*ub, multipole k."""
    pair = core * ua * r
    inner = cumulative_trapezoid(pair * r ** k, dx=step, initial=0)
    outer = cumulative_trapezoid(pair * r ** (-k - 1.0), dx=step, initial=0)
    field = inner * r ** (-k - 1.0) + (outer[-1] - outer) * r ** k
    return np.sum(wave * ub * field * r) * step


@lru_cache(maxsize=None)
def threej_squared(la, lb, l):
    return float(wigner_3j(la, lb, l, 0, 0, 0) ** 2)


def decay_rates(Z, potential, occupation, step=0.002, nbasis=40):
    """Photon and Auger rates of a 1s hole; occupation maps (n, l) to electrons."""
    r = np.exp(np.arange(np.log(1e-5), np.log(40.0), step))
    V = potential(r, Z)
    orbital = {}
    for l in sorted({key[1] for key in occupation}):
        top = max(n for n, ll in occupation if ll == l)
        energies, waves = bound_states(r, step, V, Z, l, top - l, nbasis)
        for i in range(top - l):
            orbital[(i + l + 1, l)] = (energies[i], waves[i])
    e_core, core = orbital[(1, 0)]
    photon = 0.0
    for (n, l), q in occupation.items():
        if l == 1:
            e, u = orbital[(n, l)]
            dipole = np.sum(core * u * r * r) * step
            photon += q / 6 * 4 / 3 * ALPHA ** 3 * (e - e_core) ** 3 * dipole ** 2
    auger, kll = 0.0, 0.0
    shells = sorted(occupation)
    for i, a in enumerate(shells):
        for b in shells[i:]:
            (ea, ua), (eb, ub) = orbital[a], orbital[b]
            la, lb = a[1], b[1]
            qa, qb = occupation[a], occupation[b]
            if a == b:
                filling = qa * (qa - 1) / ((4 * la + 2) * (4 * la + 1))
            else:
                filling = 2 * qa * qb / ((4 * la + 2) * (4 * lb + 2))
            for l in range(abs(la - lb), la + lb + 1, 2):
                wave = continuum(r, step, V, Z, ea + eb - e_core, l)
                x = repulsion(r, step, la, core, ua, wave, ub) / (2 * la + 1)
                y = repulsion(r, step, lb, core, ub, wave, ua) / (2 * lb + 1)
                angular = (2 * la + 1) * (2 * lb + 1) * (2 * l + 1)
                angular *= threej_squared(la, lb, l)
                part = 2 * np.pi * filling * angular * (x * x + y * y - x * y)
                auger += part
                if a[0] == 2 and b[0] == 2:
                    kll += part
    return {"R": photon, "A": auger, "KLL": kll, "w": photon / (photon + auger),
            "Ka": orbital[(2, 1)][0] - e_core}


# ---------- photon coefficient from three-dimensional wave functions ----------
rs, mu = sp.symbols("r mu", positive=True)
psi_1s = sp.exp(-rs) / sp.sqrt(sp.pi)
psi_2pz = rs * mu * sp.exp(-rs / 2) / (4 * sp.sqrt(2 * sp.pi))
density = sp.expand(psi_1s * rs * mu * psi_2pz * rs ** 2 * 2 * sp.pi)
dz = sp.integrate(sp.integrate(density, (mu, -1, 1)), (rs, 0, sp.oo))
photon_energy = sp.Rational(3, 8)
directions = sp.integrate(2 * sp.pi * (1 - mu ** 2), (mu, -1, 1))
photon_coef = sp.simplify(3 * photon_energy ** 3 * dz ** 2 * directions / (2 * sp.pi))
assert photon_coef == sp.Rational(256, 2187)
R1 = float(photon_coef) * ALPHA ** 3


# ---------- Auger constant from Coulomb functions, charge 1 ----------
def pair_field(l, r):
    """Multipole field of the product 1s*2s (l=0) or 1s*2p (l=1)."""
    if l == 0:
        terms = {2: np.sqrt(2), 3: -np.sqrt(2) / 2}
    else:
        terms = {3: 1 / np.sqrt(6)}
    total = 0
    for p, c in terms.items():
        s, t = p + l + 1, p - l
        low = gamma(s) * gammainc(s, 1.5 * r) / 1.5 ** s
        high = gamma(t) * gammaincc(t, 1.5 * r) / 1.5 ** t
        total = total + c * (low * r ** (-l - 1.0) + high * r ** l)
    return total


def u_L(l, r):
    if l == 0:
        return r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)
    return r ** 2 * np.exp(-r / 2) / (2 * np.sqrt(6))


k_out = np.sqrt(0.5)
nodes, weights = np.polynomial.legendre.leggauss(100)
rq, wq = 25 * (nodes + 1), 25 * weights
out_wave = {}
for l in range(3):
    F = [float(mp.re(mp.coulombf(l, -1 / k_out, k_out * x))) for x in rq]
    out_wave[l] = np.sqrt(2 / (np.pi * k_out)) * np.array(F)
radial = {}
for la, lb, l in [(0, 0, 0), (0, 1, 1), (1, 0, 1), (1, 1, 0), (1, 1, 2)]:
    radial[la, lb, l] = np.sum(wq * out_wave[l] * u_L(lb, rq) * pair_field(la, rq))


def amplitude(a, b, l):
    """Orbital a fills the hole, orbital b leaves with angular momentum l."""
    (la, ma, _), (lb, mb, _) = a, b
    if (la, lb, l) not in radial or abs(ma + mb) > l:
        return 0.0
    angle = (-1) ** (ma + mb) * float(gaunt(la, lb, l, ma, mb, -ma - mb))
    return np.sqrt(4 * np.pi) / (2 * la + 1) * angle * radial[la, lb, l]


spin_orbitals = [(l, m, s) for l in (0, 1) for m in range(-l, l + 1) for s in (0, 1)]
channel = {0: 0.0, 1: 0.0, 2: 0.0}
for a, b in combinations(spin_orbitals, 2):
    for l in range(3):
        for spin_out in (0, 1):
            M = 0.0
            if a[2] == 0 and b[2] == spin_out:
                M += amplitude(a, b, l)
            if b[2] == 0 and a[2] == spin_out:
                M -= amplitude(b, a, l)
            channel[a[0] + b[0]] += 2 * np.pi * M ** 2
A0 = sum(channel.values())

# continuum normalization checked by counting discrete states in a large box
h_box, n_box = 0.01, 20000
s = h_box * np.arange(1, n_box + 1)
e_box, v_box = eigh_tridiagonal(1 / h_box ** 2 - 1 / s,
                                np.full(n_box - 1, -0.5 / h_box ** 2),
                                select="v", select_range=(0.19, 0.31))
M_box = np.sqrt(h_box) * (v_box.T @ (u_L(0, s) * pair_field(0, s)))
per_energy = M_box ** 2 / np.gradient(np.arange(len(e_box)) * 0 + e_box)
box_value = np.interp(0.25, e_box[1:-1], per_energy[1:-1])
assert abs(box_value / radial[0, 0, 0] ** 2 - 1) < 1e-2

# direct radial integration at two charges on one and the same grid
L_FULL = {(2, 0): 2, (2, 1): 6}
hyd10 = decay_rates(10, coulomb, L_FULL)
hyd40 = decay_rates(40, coulomb, L_FULL)
for Z, res in ((10, hyd10), (40, hyd40)):
    assert abs(res["A"] / A0 - 1) < 2e-3
    assert abs(res["R"] / (R1 * Z ** 4) - 1) < 1e-3
Zh = (A0 / R1) ** 0.25


def yield_formula(Z):
    return Z ** 4 / (Z ** 4 + Zh ** 4)


assert abs(hyd10["w"] / yield_formula(10) - 1) < 3e-3
assert abs(hyd40["w"] / yield_formula(40) - 1) < 3e-3
oxygen_open = decay_rates(8, coulomb, {(2, 0): 2, (2, 1): 4})

# ---------- real atoms in the screened field ----------
M_FULL = {(3, 0): 2, (3, 1): 6, (3, 2): 10}
ATOMS = {"O": (8, {(2, 0): 2, (2, 1): 4}),
         "Si": (14, {**L_FULL, (3, 0): 2, (3, 1): 2}),
         "Cu": (29, {**L_FULL, **M_FULL}),
         "Mo": (42, {**L_FULL, **M_FULL}),
         "W": (74, {**L_FULL, **M_FULL})}
base, fine, hole = {}, {}, {}
for name, (Z, occ) in ATOMS.items():
    base[name] = decay_rates(Z, screened, occ)
    fine[name] = decay_rates(Z, screened, occ, step=0.0014, nbasis=50)
    hole[name] = decay_rates(Z, screened_with_hole, occ)
mesh_shift = max(abs(fine[n]["w"] / base[n]["w"] - 1) for n in ATOMS)
assert mesh_shift < 5e-3
yields = [base[n]["w"] for n in ATOMS]
assert all(a < b for a, b in zip(yields, yields[1:]))
assert yields[0] < 0.05 and yields[-1] > 0.9


def exponent(key, first, second):
    ratio = base[second][key] / base[first][key]
    return np.log(ratio) / np.log(ATOMS[second][0] / ATOMS[first][0])


for pair in (("Si", "Cu"), ("Cu", "W")):
    assert exponent("R", *pair) - exponent("A", *pair) > 2
outer = {}
for name in ("Mo", "W"):
    Z, occ = ATOMS[name]
    outer[name] = decay_rates(Z, screened, {**occ, (4, 0): 2, (4, 1): 6})["w"]

# ---------- output ----------
print("HYDROGENIC MODEL, full L shell (atomic units)")
print(f"photon coefficient R/(alpha^3 Z^4) = {photon_coef} = {float(photon_coef):.5f}")
print(f"alpha^3 = {ALPHA**3:.4e};  R/Z^4 = {R1:.4e} au")
print("radial integrals (l filling, l leaving, l outgoing), au:")
for key, value in radial.items():
    print(f"  {key}: {value:+.5f}")
print(f"Auger rate from 2s2s {channel[0]:.5f}, 2s2p {channel[1]:.5f}, "
      f"2p2p {channel[2]:.5f} au")
print(f"Auger rate A = {A0:.5f} au = {A0*HARTREE_EV:.4f} eV width")
print(f"direct integration: A(Z=10) = {hyd10['A']:.5f}, A(Z=40) = {hyd40['A']:.5f} au")
print(f"direct integration: R(Z=10) = {hyd10['R']:.4e}, R(Z=40) = {hyd40['R']:.4e} au")
print(f"box check of squared 2s2s integral: {box_value:.6f} "
      f"against {radial[0, 0, 0]**2:.6f} au")
print(f"half-yield charge Zh = {Zh:.2f}")
for name, (Z, occ) in ATOMS.items():
    print(f"  {name:2s} Z={Z}: hydrogenic yield {yield_formula(Z):.5f}")
print(f"O with four 2p electrons, hydrogenic: yield {oxygen_open['w']:.5f}")
print("SCREENED ATOMS (Thomas-Fermi field, L and M shells)")
for name in ATOMS:
    d = base[name]
    print(f"  {name:2s} K-alpha {d['Ka']*HARTREE_EV/1e3:.3f} keV, photon width "
          f"{d['R']*HARTREE_EV:.3e} eV, Auger width {d['A']*HARTREE_EV:.3f} eV, "
          f"yield {d['w']:.4f}")
print("Auger rate from L pairs alone / hydrogenic A: "
      + ", ".join(f"{n} {base[n]['KLL']/A0:.3f}" for n in ATOMS))
for pair in (("Si", "Cu"), ("Cu", "W")):
    print(f"growth exponent in Z, {pair[0]} to {pair[1]}: photon "
          f"{exponent('R', *pair):.2f}, Auger {exponent('A', *pair):.2f}")
cu_total = base["Cu"]["R"] + base["Cu"]["A"]
print(f"Cu: lifetime of the K hole {AU_TIME_FS/cu_total:.3f} fs")
print("SIZE OF NEGLECTED EFFECTS")
print(f"largest relative yield shift, finer mesh and basis: {mesh_shift:.1e}")
print("yield with the field of the K hole added: "
      + ", ".join(f"{n} {hole[n]['w']:.4f}" for n in ATOMS))
print("yield with 4s and 4p shells added: "
      + ", ".join(f"{n} {w:.4f}" for n, w in outer.items()))
for name in ("Cu", "Mo", "W"):
    d, size = base[name], (ALPHA * ATOMS[name][0]) ** 2
    changed = d["R"] / (d["R"] + d["A"] * (1 + size))
    print(f"  {name}: (alpha Z)^2 = {size:.3f}; yield if Auger rate is raised "
          f"by this fraction {changed:.4f}")
print("tests ok")
```

Running it gives:

```
HYDROGENIC MODEL, full L shell (atomic units)
photon coefficient R/(alpha^3 Z^4) = 256/2187 = 0.11706
alpha^3 = 3.8859e-07;  R/Z^4 = 4.5487e-08 au
radial integrals (l filling, l leaving, l outgoing), au:
  (0, 0, 0): +0.01990
  (0, 1, 1): +0.01759
  (1, 0, 1): +0.03103
  (1, 1, 0): -0.02999
  (1, 1, 2): +0.07344
Auger rate from 2s2s 0.00249, 2s2p 0.00884, 2p2p 0.02448 au
Auger rate A = 0.03580 au = 0.9742 eV width
direct integration: A(Z=10) = 0.03580, A(Z=40) = 0.03580 au
direct integration: R(Z=10) = 4.5487e-04, R(Z=40) = 1.1645e-01 au
box check of squared 2s2s integral: 0.000396 against 0.000396 au
half-yield charge Zh = 29.79
  O  Z=8: hydrogenic yield 0.00518
  Si Z=14: hydrogenic yield 0.04654
  Cu Z=29: hydrogenic yield 0.47330
  Mo Z=42: hydrogenic yield 0.79812
  W  Z=74: hydrogenic yield 0.97442
O with four 2p electrons, hydrogenic: yield 0.00679
SCREENED ATOMS (Thomas-Fermi field, L and M shells)
  O  K-alpha 0.471 keV, photon width 1.891e-04 eV, Auger width 0.018 eV, yield 0.0106
  Si K-alpha 1.684 keV, photon width 1.821e-02 eV, Auger width 0.283 eV, yield 0.0605
  Cu K-alpha 7.957 keV, photon width 6.552e-01 eV, Auger width 0.716 eV, yield 0.4778
  Mo K-alpha 17.135 keV, photon width 3.439e+00 eV, Auger width 0.931 eV, yield 0.7869
  W  K-alpha 54.483 keV, photon width 3.902e+01 eV, Auger width 1.197 eV, yield 0.9702
Auger rate from L pairs alone / hydrogenic A: O 0.018, Si 0.285, Cu 0.601, Mo 0.719, W 0.843
growth exponent in Z, Si to Cu: photon 4.92, Auger 1.28
growth exponent in Z, Cu to W: photon 4.36, Auger 0.55
Cu: lifetime of the K hole 0.480 fs
SIZE OF NEGLECTED EFFECTS
largest relative yield shift, finer mesh and basis: 1.0e-04
yield with the field of the K hole added: O 0.0101, Si 0.0580, Cu 0.4783, Mo 0.7884, W 0.9705
yield with 4s and 4p shells added: Mo 0.7848, W 0.9695
  Cu: (alpha Z)^2 = 0.045; yield if Auger rate is raised by this fraction 0.4669
  Mo: (alpha Z)^2 = 0.094; yield if Auger rate is raised by this fraction 0.7715
  W: (alpha Z)^2 = 0.292; yield if Auger rate is raised by this fraction 0.9619
tests ok
```
